# Current variation in polycrystalline transistors: inverse-square-root law and bottlenecks: test program

```python
# Result under test: relative transistor-to-transistor current spread
#   CV = s / sqrt(N_eff),  N_eff = 1 / sum(p_b^2),
# where s = (barrier SD)/kT is the SD of ln(conductance) of one grain
# boundary and p_b is the share of the dissipated power in boundary b.
# A uniform film of nx boundaries in series and ny rows has N_eff = nx*ny.
# Bottlenecks concentrate power, so that N_eff is much less than nx*ny.
# Networks are solved from Kirchhoff's laws with unit voltage across them.
# Boundaries are taken as ohmic, so the spreads are small-bias limits. At
# 0.1 V drain bias the weak line and the neck below each drop more than
# kT/e, and their spreads would differ from these limits.
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def solve_film(gx, gy):
    """Return current and power shares of longitudinal, transverse bonds."""
    ny, nx = gx.shape
    m = nx - 1
    diagonal = gx[:, :-1] + gx[:, 1:]
    diagonal[:-1] += gy
    diagonal[1:] += gy
    band = np.zeros((m + 1, ny * m))
    band[0] = diagonal.ravel()
    along = np.zeros((ny, m))
    along[:, :-1] = -gx[:, 1:-1]
    band[1] = along.ravel()
    across = np.zeros((ny, m))
    across[:-1] = -gy
    band[m] = across.ravel()
    source = np.zeros((ny, m))
    source[:, 0] = gx[:, 0]
    inner = solveh_banded(band, source.ravel(), lower=True,
                          check_finite=False).reshape(ny, m)
    volt = np.zeros((ny, nx + 1))
    volt[:, 0] = 1.0
    volt[:, 1:-1] = inner
    current = np.sum(gx[:, 0] * (1.0 - volt[:, 1]))
    px = gx * np.diff(volt, axis=1) ** 2 / current
    py = gy * np.diff(inner, axis=0) ** 2 / current
    return current, px, py


def participation(px, py):
    return 1.0 / (np.sum(px ** 2) + np.sum(py ** 2))


def sample_films(nx, ny, s, count, base=None, s_common=0.0):
    """Sampled relative SD of current and mean participation number."""
    if base is None:
        base = np.ones((ny, nx))
    currents, numbers = np.empty(count), np.empty(count)
    for k in range(count):
        shift = s_common * rng.standard_normal()
        gx = base * np.exp(s * rng.standard_normal((ny, nx)) + shift)
        gy = np.exp(s * rng.standard_normal((ny - 1, nx - 1)) + shift)
        currents[k], px, py = solve_film(gx, gy)
        numbers[k] = participation(px, py)
    return currents.std(ddof=1) / currents.mean(), numbers.mean()


# Example parameters: round values for a polycrystalline-oxide transistor
length_nm, width_nm, grain_nm = 5000.0, 10000.0, 250.0
temperature, barrier_mev, spread_mev = 300.0, 150.0, 10.0
drain_volt = 0.1
kt_mev = const.k * temperature / const.e * 1e3
nx, ny = round(length_nm / grain_nm), round(width_nm / grain_nm)
n_total = nx * ny
s = spread_mev / kt_mev
cv_simple = s / np.sqrt(n_total)
print(f"Channel length, width, grain size: {length_nm:.0f}, "
      f"{width_nm:.0f}, {grain_nm:.0f} nm")
print(f"Temperature {temperature:.0f} K, kT = {kt_mev:.2f} meV")
print(f"Barrier mean {barrier_mev:.0f} meV, SD {spread_mev:.0f} meV")
print(f"Boundaries in series {nx}, rows {ny}, N = {n_total}")
print(f"SD of ln g of one boundary, s = {s:.4f}")
print(f"Simple estimate s/sqrt(N) = {100*cv_simple:.2f} %")
print(f"N needed for 1 % spread = {(s/0.01)**2:.0f}")

# Sensitivity equals power share: every bond of a disordered network
gx = np.exp(1.5 * rng.standard_normal((7, 6)))
gy = np.exp(1.5 * rng.standard_normal((6, 5)))
_, px, py = solve_film(gx, gy)
assert abs(px.sum() + py.sum() - 1.0) < 1e-10
step, worst = 1e-4, 0.0
for array, shares in ((gx, px), (gy, py)):
    for index in np.ndindex(array.shape):
        old = array[index]
        array[index] = old * np.exp(step)
        upper = solve_film(gx, gy)[0]
        array[index] = old * np.exp(-step)
        lower = solve_film(gx, gy)[0]
        array[index] = old
        slope = np.log(upper / lower) / (2 * step)
        worst = max(worst, abs(slope - shares[index]))
assert worst < 1e-7
print(f"Largest |sensitivity - power share| = {worst:.1e}")

# Uniform film
_, px, py = solve_film(np.ones((ny, nx)), np.ones((ny - 1, nx - 1)))
n_uniform = participation(px, py)
assert abs(n_uniform / n_total - 1) < 1e-9
print(f"N_eff of the solved uniform film = {n_uniform:.1f}")

# Tolerance: sampling error near 2 % plus corrections of order s^2/2
for a, b in ((5, 10), (10, 20), (nx, ny)):
    cv, _ = sample_films(a, b, s, 2000)
    law = s / np.sqrt(a * b)
    assert abs(cv / law - 1) < 0.10
    print(f"N = {a*b}: sampled spread {100*cv:.2f} %, "
          f"s/sqrt(N) {100*law:.2f} %")

# A weak line of boundaries across the whole width
extra_mev = 80.0
ratio = np.exp(extra_mev / kt_mev)
share = ratio / (ratio + nx - 1)
sum_squares = share**2 / ny + (1 - share)**2 / (n_total - ny)
base = np.ones((ny, nx))
base[:, nx // 2] = 1 / ratio
_, px, py = solve_film(base, np.ones((ny - 1, nx - 1)))
assert abs(participation(px, py) * sum_squares - 1) < 1e-8
cv_line, _ = sample_films(nx, ny, s, 1500, base)
law_line = s * np.sqrt(sum_squares)
assert abs(cv_line / law_line - 1) < 0.12
print(f"Weak line +{extra_mev:.0f} meV: resistance ratio {ratio:.1f}, "
      f"share f = {share:.3f}")
print(f"Weak line: N_eff = {1/sum_squares:.0f}, formula "
      f"{100*law_line:.2f} %, sampled {100*cv_line:.2f} %")
f_limit = 1 / np.sqrt(nx)
extra_limit = kt_mev * np.log(f_limit * (nx - 1) / (1 - f_limit))
print(f"Line matters from f = {f_limit:.3f}, extra barrier "
      f"{extra_limit:.0f} meV")

# A neck: one open boundary in an otherwise blocked line
neck_numbers = []
for a, b in ((10, 20), (nx, ny), (40, 80)):
    neck = np.ones((b, a))
    neck[:, a // 2] = 0.0
    neck[b // 2, a // 2] = 1.0
    _, px, py = solve_film(neck, np.ones((b - 1, a - 1)))
    number = participation(px, py)
    neck_numbers.append(number)
    print(f"Neck, N = {a*b}: power share {px[b//2, a//2]:.3f}, "
          f"N_eff = {number:.1f}")
    if (a, b) == (nx, ny):
        cv_neck, _ = sample_films(a, b, s, 1000, neck)
        law_neck = s / np.sqrt(number)
        floor = s * px[b // 2, a // 2]
        assert abs(cv_neck / law_neck - 1) < 0.12
assert neck_numbers[-1] / neck_numbers[0] < 3.0
print(f"Neck, N = {n_total}: floor s*p {100*floor:.1f} %, formula "
      f"{100*law_neck:.1f} %, sampled {100*cv_neck:.1f} %")

# Broad barriers: first-order theory no longer applies
for broad_mev in (50.0, 100.0):
    s_broad = broad_mev / kt_mev
    cv_broad, n_broad = sample_films(nx, ny, s_broad, 1500)
    simple = s_broad / np.sqrt(n_total)
    linear = np.sqrt(np.expm1(s_broad**2) / n_total)
    print(f"Barrier SD {broad_mev:.0f} meV: s = {s_broad:.2f}, "
          f"mean N_eff = {n_broad:.0f}")
    print(f"  sampled {100*cv_broad:.1f} %; from SD of ln g "
          f"{100*simple:.1f} %; from SD of g {100*linear:.0f} %")
assert n_broad < n_total / 3
assert cv_broad > 1.1 * simple

# Single chain: exact relative SD of total resistance
chain = np.exp(rng.standard_normal((300000, nx))).sum(axis=1)
cv_chain = chain.std() / chain.mean()
law_chain = np.sqrt(np.expm1(1.0) / nx)
assert abs(cv_chain / law_chain - 1) < 0.02
print(f"Single chain, s = 1: resistance spread sampled "
      f"{100*cv_chain:.1f} %, formula {100*law_chain:.1f} %")

# A barrier shift shared by all boundaries of one transistor
common_mev = 1.0
s_common = common_mev / kt_mev
cv_common, _ = sample_films(nx, ny, s, 1500, s_common=s_common)
law_common = np.hypot(cv_simple, s_common)
assert abs(cv_common / law_common - 1) < 0.08
print(f"Shared shift SD {common_mev:.0f} meV: formula "
      f"{100*law_common:.2f} %, sampled {100*cv_common:.2f} %")

# Neglected effect: resistance inside the grains
# Boundaries are taken as purely thermionic. Scattering in their depletion
# layers, left out here, would add to the boundary resistance.
mass_ratio, interior_mobility = 0.3, 100.0
mass = mass_ratio * const.m_e
kt_joule = const.k * temperature
u0 = np.sqrt(2 * barrier_mev / kt_mev)
flux = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
            u0, u0 + 12, epsabs=1e-13)[0]
boundary_mobility = (1e4 * const.e * grain_nm * 1e-9
                     / np.sqrt(2*np.pi*mass*kt_joule)
                     * np.exp(-barrier_mev / kt_mev))
from_flux = (1e4 * const.e * grain_nm * 1e-9 * flux
             * np.sqrt(kt_joule / mass) / kt_joule)
assert abs(from_flux / boundary_mobility - 1) < 1e-6
boundary_share = interior_mobility / (interior_mobility + boundary_mobility)


def total_mobility(shift):
    limited = boundary_mobility * np.exp(-shift)
    return 1 / (1 / limited + 1 / interior_mobility)


slope = -np.log(total_mobility(1e-4) / total_mobility(-1e-4)) / 2e-4
assert abs(slope - boundary_share) < 1e-7
print(f"Mass {mass_ratio:.1f} m_e, interior mobility "
      f"{interior_mobility:.0f} cm2/Vs (rough inputs)")
print(f"Boundary-limited mobility {boundary_mobility:.1f}, total "
      f"{total_mobility(0):.1f} cm2/Vs")
print(f"Boundary resistance share {boundary_share:.3f}; spread becomes "
      f"{100*cv_simple*boundary_share:.2f} %")

# Neglected effect: random grain lengths, for independent rows
size_cv = 0.3
lengths = rng.gamma(1/size_cv**2, size_cv**2, (40000, 3 * nx))
inside = np.cumsum(lengths, axis=1) < nx
resistances = np.exp(s * rng.standard_normal(lengths.shape))
rows = np.sum(resistances * inside, axis=1)
row_law = np.sqrt((np.expm1(s**2) + size_cv**2) / nx)
assert abs(rows.std() / rows.mean() / row_law - 1) < 0.06
cv_size = np.sqrt((s**2 + size_cv**2) / n_total)
print(f"Relative grain-size SD {size_cv:.1f}: spread becomes about "
      f"{100*cv_size:.2f} %")

# Neglected effect: tunnelling through a symmetric depletion barrier
density, permittivity = 1e24, 9.0
kt_ev = kt_mev / 1e3
kappa = np.sqrt(2 * mass * const.e) / const.hbar


def depletion_width(phi):
    return np.sqrt(2*permittivity*const.epsilon_0*phi/(const.e*density))


def half_action(energy, phi):
    root = np.sqrt(phi - energy)
    bracket = (np.sqrt(phi) * root - energy
               * np.log((np.sqrt(phi) + root) / np.sqrt(energy)))
    return depletion_width(phi) * bracket / (2 * np.sqrt(phi))


def thermal_transmission(phi):
    below = quad(lambda e: np.exp(-4*kappa*half_action(e, phi) - e/kt_ev),
                 1e-10, phi, epsabs=1e-13, epsrel=1e-9)[0] / kt_ev
    return below + np.exp(-phi / kt_ev)


phi = barrier_mev / 1e3
width = depletion_width(phi)
energy = 0.4 * phi
turn = 1 - np.sqrt(energy / phi)
direct = width * quad(lambda x: np.sqrt(max(phi*(1-x)**2 - energy, 0)),
                      0, turn)[0]
assert abs(direct / half_action(energy, phi) - 1) < 1e-5
gain = thermal_transmission(phi) / np.exp(-phi / kt_ev)
dphi = 1e-3 * phi
tunnel_slope = -kt_ev * np.log(thermal_transmission(phi + dphi)
                             / thermal_transmission(phi - dphi)) / (2*dphi)
print(f"Carrier density {density/1e6:.0e} cm-3, relative permittivity "
      f"{permittivity:.0f} (rough)")
print(f"Depletion width per side {width*1e9:.1f} nm; tunnelling current "
      f"factor {gain:.2f}")
print(f"Tunnelling multiplies barrier sensitivity by {tunnel_slope:.3f}")

# Neglected effects: degeneracy, finite bias, temperature of use
# The bias estimate is for a uniform film, with each drop divided equally
# between the two sides of the barrier. Bottlenecks take larger drops.
band_density = 2 * (mass*kt_joule / (2*np.pi*const.hbar**2))**1.5
top_occupation = density / band_density * np.exp(-phi / kt_ev)
print(f"Density/band density {density/band_density:.2f}; occupation at "
      f"barrier top about {top_occupation:.1e}")
drop_mev = 1e3 * drain_volt / nx
x = drop_mev / (2 * kt_mev)
print(f"Uniform film at {drain_volt:.1f} V: {drop_mev:.1f} mV per boundary, "
      f"nonlinearity {100*(np.sinh(x)/x-1):.2f} %")
print(f"Uniform film: drop per boundary reaches kT/e at drain bias "
      f"{nx*kt_mev/1e3:.2f} V")
for use_temperature in (250.0, 350.0):
    cv_use = cv_simple * temperature / use_temperature
    print(f"Simple estimate at {use_temperature:.0f} K = "
          f"{100*cv_use:.2f} %")

print("checks complete")
```

Output:

```
Channel length, width, grain size: 5000, 10000, 250 nm
Temperature 300 K, kT = 25.85 meV
Barrier mean 150 meV, SD 10 meV
Boundaries in series 20, rows 40, N = 800
SD of ln g of one boundary, s = 0.3868
Simple estimate s/sqrt(N) = 1.37 %
N needed for 1 % spread = 1496
Largest |sensitivity - power share| = 1.1e-10
N_eff of the solved uniform film = 800.0
N = 50: sampled spread 5.56 %, s/sqrt(N) 5.47 %
N = 200: sampled spread 2.80 %, s/sqrt(N) 2.74 %
N = 800: sampled spread 1.37 %, s/sqrt(N) 1.37 %
Weak line +80 meV: resistance ratio 22.1, share f = 0.537
Weak line: N_eff = 133, formula 3.35 %, sampled 3.35 %
Line matters from f = 0.224, extra barrier 44 meV
Neck, N = 200: power share 0.369, N_eff = 6.7
Neck, N = 800: power share 0.317, N_eff = 9.1
Neck, N = 3200: power share 0.278, N_eff = 11.9
Neck, N = 800: floor s*p 12.3 %, formula 12.8 %, sampled 12.5 %
Barrier SD 50 meV: s = 1.93, mean N_eff = 424
  sampled 7.1 %; from SD of ln g 6.8 %; from SD of g 23 %
Barrier SD 100 meV: s = 3.87, mean N_eff = 155
  sampled 16.9 %; from SD of ln g 13.7 %; from SD of g 6274 %
Single chain, s = 1: resistance spread sampled 29.2 %, formula 29.3 %
Shared shift SD 1 meV: formula 4.10 %, sampled 4.12 %
Mass 0.3 m_e, interior mobility 100 cm2/Vs (rough inputs)
Boundary-limited mobility 14.3, total 12.5 cm2/Vs
Boundary resistance share 0.875; spread becomes 1.20 %
Relative grain-size SD 0.3: spread becomes about 1.73 %
Carrier density 1e+18 cm-3, relative permittivity 9 (rough)
Depletion width per side 12.2 nm; tunnelling current factor 2.45
Tunnelling multiplies barrier sensitivity by 0.934
Density/band density 0.24; occupation at barrier top about 7.3e-04
Uniform film at 0.1 V: 5.0 mV per boundary, nonlinearity 0.16 %
Uniform film: drop per boundary reaches kT/e at drain bias 0.52 V
Simple estimate at 250 K = 1.64 %
Simple estimate at 350 K = 1.17 %
checks complete
```
